# Can contact resistance make a transistor's extracted mobility too high?

**Question**

I measure p-channel organic transistors in the linear regime and extract the mobility from the slope of the transfer curve,

$$\mu_{\rm app}=\frac{L}{W C V_D}\,\frac{dI}{dV_G}.$$

One device has a steep, nicely straight stretch, and the formula gives a high mobility there. A colleague says the contacts may be responsible. I don't see how. A contact resistance is in series with the channel, so it can only take current away. Surely the true mobility is then at least as high as the extracted one? If I am wrong, can someone construct a device whose mobility is strictly constant and for which this formula still gives too large a value?

**Answer**

Series resistance does reduce the current. The formula, however, uses the slope of the current, and a resistance that falls as the gate voltage rises adds to the slope. The question is how fast it must fall for this gain to outweigh the loss.

**The device**

I take all voltages and currents as magnitudes, so the p-channel signs disappear. The channel has length $L$, width $W$, gate capacitance per area $C$, threshold $V_T$ and a mobility $\mu$ that depends on nothing. Two equal ohmic contacts have the total resistance $R_c(V_G)$. The drain voltage $V_D$ is fixed, the gate does not leak, and there are no traps.

In the gradual-channel approximation the current at position $x$, where the channel potential is $V$, is

$$I=W C\mu\,(V_G-V_T-V)\,\frac{dV}{dx}.$$

Each contact drops $IR_c/2$. The channel therefore begins at $V_1=IR_c/2$ and ends at $V_2=V_D-IR_c/2$. Since $I$ is the same at every $x$, integration over the length gives

$$IL=W C\mu\,(V_2-V_1)\left[V_G-V_T-\frac{V_1+V_2}{2}\right].$$

For equal contacts $V_1+V_2=V_D$, whatever the current. This suggests the mean channel overdrive

$$u=V_G-V_T-\frac{V_D}{2}.$$

With $V_2-V_1=V_D-IR_c$ we get $IL=WC\mu u\,(V_D-IR_c)$. Dividing by $WC\mu u$ and collecting the terms in $I$,

$$I=\frac{V_D}{R_{\rm ch}+R_c},\qquad R_{\rm ch}=\frac{L}{W C\mu u}.$$

No expansion in small $V_D$ was needed. The channel must not be pinched off at the drain end; $u>V_D/2$ is sufficient for that.

**What the slope measures**

At fixed $V_D$, $d/dV_G=d/du$. Because $R_{\rm ch}\propto 1/u$, its derivative is $-R_{\rm ch}/u$, and so

$$g_m=\frac{dI}{du}=\frac{V_D}{(R_{\rm ch}+R_c)^2}\left[\frac{R_{\rm ch}}{u}-\frac{dR_c}{du}\right].$$

The first term in the bracket comes from carriers added to the channel. The second comes from the improving contact, and it is positive when $R_c$ falls with gate voltage. The standard formula books both as mobility.

Define two dimensionless numbers, the relative size of the contact resistance and its steepness:

$$r=\frac{R_c}{R_{\rm ch}},\qquad s=-\frac{d\ln R_c}{d\ln u}.$$

Then $-dR_c/du=sR_c/u=srR_{\rm ch}/u$, and

$$g_m=\frac{V_D}{uR_{\rm ch}}\,\frac{1+sr}{(1+r)^2}.$$

The prefactor is $V_D/(uR_{\rm ch})=WC\mu V_D/L$, the transconductance with perfect contacts. Inserting $g_m$ into the standard formula gives

$$\boxed{\frac{\mu_{\rm app}}{\mu}=\frac{1+sr}{(1+r)^2}}$$

For $r>0$ this exceeds 1 when $1+sr>1+2r+r^2$. Subtracting 1 and dividing by $r$ leaves

$$s>2+r .$$

This condition is both necessary and sufficient within the model. Your intuition is right for a constant contact resistance: $s=0$ gives $\mu_{\rm app}=\mu/(1+r)^2$, an underestimate. It is also right for a contact that improves slowly. If $R_c\propto u^{-2}$, then $s=2$ and

$$\frac{\mu_{\rm app}}{\mu}=\frac{1+2r}{(1+r)^2}=1-\frac{r^2}{(1+r)^2}<1 .$$

So a gate-dependent contact is not enough. Its resistance must fall locally faster than $u^{-2}$, and faster still when $r$ is not small.

**How large the error can be**

Hold $s$ fixed and vary $r$:

$$\frac{d}{dr}\frac{1+sr}{(1+r)^2}=\frac{s(1+r)-2(1+sr)}{(1+r)^3}=\frac{s-2-sr}{(1+r)^3}.$$

For $s>2$ the maximum lies at $r_*=(s-2)/s$. There $1+sr_*=s-1$ and $1+r_*=2(s-1)/s$, hence

$$\left(\frac{\mu_{\rm app}}{\mu}\right)_{\max}=\frac{s^2}{4(s-1)} .$$

There is no overestimate at either end. For $r\to0$ the contact does not matter and the reading is correct. For $r\to\infty$ at fixed $s$ the ratio falls as $s/r$, so the reading is far too low. Since $r_*<1$, the largest overestimate at a given $s$ occurs with a contact resistance below that of the channel, not with one that dominates it. For $R_c\propto u^{-4}$ the formula predicts a maximum of $16/12=1.333$ at $r=0.5$. Solving the channel equation numerically and differentiating the current gives the same two values.

**A constant-mobility device that reads too high**

Take

$$R_c=R_{\rm floor}+R_0\,e^{-u/V_s}.$$

The exponential describes an injection barrier that the gate lowers linearly. The floor describes access resistance that the gate does not change. Differentiation gives

$$s=\frac{u}{V_s}\,\frac{R_0e^{-u/V_s}}{R_0e^{-u/V_s}+R_{\rm floor}} .$$

The steepness first grows with gate voltage and then collapses when the floor takes over.

I choose $\mu=1$ cm²/Vs, $W=1000$ µm, $L=50$ µm, $V_T=0$ and $V_D=0.1$ V. The dielectric is 300 nm of SiO₂, with $C=11.51$ nF/cm². The contact has $R_0W=40$ MΩ cm, $R_{\rm floor}W=1$ kΩ cm and $V_s=3$ V. The numerical solution gives:

| $u$ (V) | $I$ (nA) | $r$ | $s$ | $\mu_{\rm app}$ (cm²/Vs) |
|---:|---:|---:|---:|---:|
| 10 | 6.8 | 32.9 | 3.33 | 0.10 |
| 20 | 136 | 2.39 | 6.54 | 1.45 |
| 25 | 357 | 0.611 | 7.55 | 2.16 |
| 30 | 578 | 0.194 | 6.45 | 1.58 |
| 40 | 839 | 0.098 | 0.81 | 0.90 |

The mobility is 1 cm²/Vs in every row. The reading passes through the true value twice. At $u=18.15$ V, $r=3.986$ and $s=5.986$; at $u=36.49$ V, $r=0.102$ and $s=2.102$. Both points satisfy $s=2+r$. Between them the formula overestimates.

The peak is at $u=24.70$ V, where $R_{\rm ch}=175.8$ kΩ and $R_c=116.1$ kΩ, so $r=0.660$, with $s=7.526$. Then

$$\frac{\mu_{\rm app}}{\mu}=\frac{1+7.526\times0.660}{(1.660)^2}=\frac{5.967}{2.756}=2.17 .$$

The two terms of the slope can be separated. The channel contributes $R_{\rm ch}/u=175.8/24.70=7.1$ kΩ/V to the bracket. The contact contributes $sR_c/u=7.526\times116.1/24.70=35.4$ kΩ/V. About five sixths of the slope at the peak is therefore the contact improving.

**Where the "lost current" argument goes wrong**

At the peak the device carries 342.5 nA. With perfect contacts and the same gate voltage it would carry 568.7 nA. The contacts do take current away, as you say. Yet the slope is 49.85 nS, against 23.02 nS with perfect contacts. A smaller current can have a larger slope because it is catching up.

This can be made precise. Integrate $\mu_{\rm app}$ over the overdrive, continuing the model current down to $u=0$, where it vanishes:

$$\frac1u\int_0^u\mu_{\rm app}\,du'=\frac{L\,I(u)}{WCV_Du}=\frac{\mu}{1+r}.$$

The last step uses $I=V_D/[R_{\rm ch}(1+r)]$. The average reading from threshold up to any gate voltage thus lies below $\mu$ whenever $r>0$. Here it is $1/1.660=0.60$ cm²/Vs at the peak. Every stretch that reads too high is paid for by an earlier stretch that reads too low. An extraction window placed on the steep stretch leaves out the earlier part.

**Why a straight line is no protection**

At the maximum of $g_m$ the second derivative of $I$ is zero, so the curve looks straight there whatever the cause of the maximum. A line fitted from 3 V below to 3 V above the peak has $R^2=0.9998$ and gives 2.1 cm²/Vs. The quality of the fit says nothing about the origin of the slope.

The gate-axis intercept is more informative. The tangent at overdrive $u$ reaches zero current at

$$u_0=u-\frac{I}{g_m}=u-u\,\frac{1+r}{1+sr}=u\,\frac{r(s-1)}{1+sr},$$

where I used $I/g_m=u(1+r)/(1+sr)$. At the peak,

$$u_0=24.70\times\frac{0.660\times6.526}{5.967}=17.8\ {\rm V}.$$

Adding $V_D/2$ gives an apparent threshold of 17.9 V, although the true one is 0. If you insert this apparent threshold into the linear current law and solve for the mobility, you get $\mu_{\rm app}$ back, because $I/(u-u_0)=g_m$ by construction. That agreement is not an independent check.

Nor can one transfer curve settle the matter. The same $I(V_G)$ at this $V_D$ would come from a device with perfect contacts and a gate-dependent mobility $\mu/(1+r)$, uniform along the channel. A late turn-on and a hump in $\mu_{\rm app}$ are reasons for suspicion, not proof of a contact effect. Nor do they prove an overestimate, since $u_0>0$ needs only $s>1$. With $R_0W=1$ MΩ cm, $R_{\rm floor}W=10$ kΩ cm and $V_s=3$ V the curve has a hump and a fitted intercept near 4.7 V, yet the peak reading is 0.95 cm²/Vs.

**How to separate channel and contact**

Measure several channel lengths. At fixed $V_G$ and $V_D$,

$$R_{\rm tot}=\frac{V_D}{I}=\frac{L}{WC\mu u}+R_c(V_G).$$

If all devices share the same pair of equal ohmic contacts, threshold and mobility, a plot against $L$ is a straight line with slope $m=1/(WC\mu u)$ and intercept $R_c$. Its inverse slope is $1/m=WC\mu u$, so for constant mobility

$$\mu=\frac{1}{WC}\,\frac{d(1/m)}{dV_G}.$$

The threshold has dropped out. Applied to calculated currents for 50, 100, 200 and 400 µm at $u=24.70$ V and 29.70 V, this returns 1.00 cm²/Vs. That confirms the method for identical contacts; it does not show how well it tolerates contacts that vary from device to device. Unequal source and drain contacts break $V_1+V_2=V_D$. With all the resistance at the source the intercept comes out 0.1% high at $V_D=0.1$ V; at $V_D=5$ V it is about 7% high and the mobility is 1.01 cm²/Vs.

A single longer device helps less than one might hope. At fixed gate voltage $r\propto1/L$, while $s$ is unchanged. Expanding for small $r$,

$$\frac{\mu_{\rm app}}{\mu}=(1+sr)(1-2r+\dots)=1+(s-2)r+O(r^2),$$

so the reading approaches the true value from above when $s>2$. At $u=24.70$ V the ratio is 1.91, 2.17, 1.65 and 1.17 for $L=20$, 50, 200 and 1000 µm. The rise from 20 to 50 µm is the optimum in $r$ at work: $r_*=(7.526-2)/7.526=0.73$, while $r=1.65$ at 20 µm and 0.66 at 50 µm.

If you instead quote the peak over the whole gate sweep, the ratio at 1000 µm is still 1.57. The peak has moved down to $u=16.25$ V, where the contact resistance is larger and keeps $r$ appreciable in spite of the longer channel.

**How this compares with real devices**

A mobility near 1 cm²/Vs and a width-normalised contact resistance of roughly 1 to 100 kΩ cm are plausible for small-molecule transistors; the example has 11.6 kΩ cm at its peak. The strong gating of the contact is a deliberate choice. It corresponds to a barrier lowered by 8.6 meV per volt of gate, or 0.21 eV at the peak. The linear form matters as well. A barrier lowered as $\sqrt u$, as by the image force, has at most $s=\Delta\phi/2k_BT$. For the same 0.21 eV that is $s\approx4.1$, which limits the ratio at that gate voltage to $s^2/[4(s-1)]\approx1.4$. In the exponential model $s$ depends only on $u/V_s$ and $R_0/R_{\rm floor}$, so a larger $V_s$ mainly moves the hump to higher gate voltage: $V_s=10$ V still gives a peak of 2.08, but at $u=93$ V. What removes the overestimate is a small range of $R_c$. With $V_s=3$ V and the same floor, $R_0W=1000$, 100 and 10 kΩ cm give peak ratios of 1.36, 1.04 and 0.97.

The ohmic contact is the assumption most open to doubt. At the peak the two contacts together drop $0.1\times0.660/1.660=0.040$ V, or 0.020 V each, which is not small compared with the thermal voltage of 0.026 V. Replacing them by two ideal back-to-back Schottky diodes with the same small-signal resistance raises the peak ratio from 2.17 to 2.58, about 19% above the ohmic result. This applies at $V_D=0.1$ V; a larger drain voltage needs its own calculation. Placing all the ohmic resistance at the source leaves the ratio at 2.17 for $V_D=0.1$ V and lowers it to 2.15 for $V_D=5$ V.

Temperature matters too. Assume a barrier of 0.40 eV at threshold, and hold fixed the mobility, the floor, the rate of barrier lowering and the prefactor of the thermally activated resistance. The peak ratio is then 2.41 at 280 K and 1.95 at 320 K. These values depend on the assumed barrier, and 0.40 eV fits $R_0W=40$ MΩ cm only if the effective Richardson constant lies far below 120 A/cm²K². With that constant, injection over a length of 3 nm or 1 µm needs 0.56 or 0.71 eV, and the ratios become 2.52 or 2.61 at 280 K and 1.86 or 1.78 at 320 K. The oxide field at 40 V is 1.33 MV/cm, well below a rough breakdown field of 10 MV/cm. The hole density at the peak, $1.8\times10^{12}$ cm⁻², is about one sixth of the thermal band density $1.1\times10^{13}$ cm⁻² for a single two-dimensional band with the free-electron mass, so degeneracy is weak on that assumption.

Real organic channels can also have traps and a mobility that depends on carrier density. I left these out so that the contacts are the sole cause of the variation in $\mu_{\rm app}$. Where they are present, the inverse-slope formula above returns $d(\mu u)/dV_G$ rather than $\mu$ (1.5 times the local mobility for $\mu\propto\sqrt u$), though the length plot still separates channel from contact if the contacts are alike and ohmic and the channel resistance is proportional to $L$. Non-ohmic contacts spoil it, because their resistance depends on the current and hence on $L$. With the Schottky pair above, the same four lengths and two gate voltages give 0.92 instead of 1.00 cm²/Vs, and an intercept above the small-signal contact resistance by 19% at $u=24.70$ V and by 3% at 29.70 V. The remaining values are in the numerical output below.

## Numbers as computed

```
true mobility = 1.00 cm2/Vs; VT = 0.0 V; VD = 0.10 V
W = 1000 um; L = 50 um; T = 300 K
oxide = 300 nm, relative permittivity 3.9
gate capacitance C = 11.51 nF/cm2
R0*W = 40 Mohm cm; V_s = 3.0 V
R_floor*W = 1.0 kohm cm
columns: u (V), I (nA), Rc*W (kohm cm), r, s, mu_app (cm2/Vs)
  5.0     1.308    7556.02   86.973  1.666  0.0189
 10.0     6.796    1427.96   32.873  3.331  0.0963
 15.0    33.392     270.52    9.341  4.982  0.4445
 20.0   135.824      51.91    2.390  6.538  1.4468
 25.0   357.267      10.61    0.611  7.548  2.1623
 30.0   578.182       2.82    0.194  6.449  1.5799
 35.0   727.057       1.34    0.108  2.980  1.0768
 40.0   838.611       1.06    0.098  0.811  0.8954
mu_app = mu, lower crossing: u = 18.15 V, r = 3.986, s = 5.986
mu_app = mu, upper crossing: u = 36.49 V, r = 0.102, s = 2.102
peak: u = 24.70 V, VG = 24.75 V
peak apparent mobility = 2.165 cm2/Vs
peak: r = 0.660, s = 7.526
peak: Rch = 175.8 kohm, Rc = 116.1 kohm
peak: current = 342.5 nA
same gate, perfect contacts: current = 568.7 nA
peak: gm = 49.85 nS
perfect contacts: gm = 23.02 nS
mean mu_app from threshold to peak = 0.602 cm2/Vs
tangent threshold at peak = 17.88 V
line fit, half-window 3.0 V: mobility = 2.095 cm2/Vs
line fit: R^2 = 0.99980, threshold = 17.65 V
Rc ~ u^-0.0: largest mu_app/mu found = 0.9070
Rc ~ u^-1.5: largest mu_app/mu found = 0.8353
Rc ~ u^-2.0: largest mu_app/mu found = 0.9600
Rc ~ u^-4.0: largest mu_app/mu found = 1.3333
Rc ~ u^-4: r at that maximum = 0.500
mobility from four lengths = 1.0000 cm2/Vs
lengths used (um): 50, 100, 200, 400
gates used: u = 24.70 V and 29.70 V
columns: L (um), mu_app/mu at fixed u, peak u (V), peak mu_app/mu
    20   1.9103   27.11   2.1390
    50   2.1654   24.70   2.1654
   200   1.6519   20.73   1.9374
  1000   1.1699   16.25   1.5730
Schottky pair: peak mu_app/mu = 2.578 at u = 24.61 V
all Rc at source: peak mu_app/mu = 2.165 at u = 24.71 V
280 K: peak mu_app/mu = 2.414 at u = 26.07 V
320 K: peak mu_app/mu = 1.951 at u = 23.39 V
assumed barrier at threshold = 0.40 eV
barrier lowering = 8.62 meV per V of gate
barrier lowering at peak = 0.213 eV
oxide field at 40 V = 1.33 MV/cm (rough breakdown 10 MV/cm)
hole density at peak = 1.77e+12 cm^-2
2D band density, free mass = 1.08e+13 cm^-2
```
